Adiabatic and isothermal susceptibility: a two-coordinate ferroelectric

**The model**

Take a uniaxial ferroelectric oxide as the storage layer of a model memory capacitor. Each cell of volume v has two ingredients:

• a polar coordinate, the same in all cells, which gives the polarisation P;
• one classical harmonic mode, whose frequency depends on P.

The layer is a single domain at fixed strain. P takes its equilibrium value and its fluctuations are left out. E is the field inside the layer, and the susceptibility is defined by ε₀χ = dP/dE.

Write c = kB/v and choose, with a₀, b and Tc positive,

V(P) = −a₀TcP²/2 + bP⁴/4 (energy per volume of the polar coordinate)
ω(P) = ω₀ exp[a₀P²/(2c)] (frequency of the mode)

**Stop 1. A classical mode has the free energy kBT ln(ħω/kBT). Which powers of P appear in the total free energy?**

The logarithm undoes the exponential, so the free energy per volume is

f = cT ln(ħω₀/kBT) + a₀(T − Tc)P²/2 + bP⁴/4.

This is the Landau-Devonshire form for a second-order transition, with no higher terms dropped. The field is

E = ∂f/∂P = a₀(T − Tc)P + bP³.

The entropy per volume is

s = −∂f/∂T = c[1 + ln(kBT/ħω₀)] − a₀P²/2,

so the heat capacity per volume at constant polarisation is cP = T(∂s/∂T)_P = c.

**Stop 2. A small ac field now changes P reversibly, too fast for heat to enter or leave the layer, but slowly enough for P and the mode to stay in equilibrium. Does the layer warm or cool when |P| grows?**

It warms. Fixed entropy means fixed ω/T, so from a starting point (T₀, P₀)

T = T₀ exp[a₀(P² − P₀²)/(2c)], and therefore (dT/dP)_s = a₀TP/c.

**Stop 3. Does this warming make the polarisation stiffer or softer?**

At constant temperature,

1/(ε₀χ_T) = a₀(T − Tc) + 3bP².

At constant entropy, E also changes through T. The extra slope is (∂E/∂T)_P (dT/dP)_s = a₀P · a₀TP/c, so

1/(ε₀χ_S) = 1/(ε₀χ_T) + a₀²TP²/c.

The added term is positive for P ≠ 0: the polarisation is stiffer.

**Stop 4. Set the bias field to zero. What happens on each side of Tc?**

Above Tc, P = 0. The extra term vanishes and χ_S = χ_T, with 1/(ε₀χ) = a₀(T − Tc).

Below Tc, Ps² = a₀(Tc − T)/b. Then

1/(ε₀χ_T) = 2a₀(Tc − T)
1/(ε₀χ_S) = 2a₀(Tc − T)[1 + a₀²T/(2bc)].

The bracket has a thermal meaning. Inserting Ps² into s and differentiating gives the zero-field heat capacity below Tc, c + a₀²T/(2b). At Tc it exceeds the value above the transition by

ΔC = a₀²Tc/(2b).

As T approaches Tc, the slopes of 1/χ_S against T, below and above the transition, therefore have magnitudes in the ratio

2(1 + ΔC/cP).

The isothermal ratio is 2.

**Numbers**

Assumed model parameters:

Tc = 900 K
a₀ = 7 × 10⁵ V m/(C K)
b = 2 × 10⁹ V m⁵/C³
v = 0.05 nm³

They give cP = 2.76 × 10⁵ J/(m³ K) and ΔC = 1.10 × 10⁵ J/(m³ K).

At T = 890 K, below the transition:

Ps = 0.0592 C/m²
1/(ε₀χ_T) = 1.40 × 10⁷ V m/C, so χ_T = 8067
1/(ε₀χ_S) = 1.95 × 10⁷ V m/C, so χ_S = 5784

At T = 910 K, equally far above it, χ_S = χ_T = 1.613 × 10⁴.

Dividing the adiabatic 1/χ below by 1/χ above gives 2.790. The limiting slope ratio is 2.799. They differ because the bracket contains T, which reaches Tc in the limit.

**Comparison with the general statement**

For any smooth f(T, P) with cP > 0, the Maxwell relation (∂s/∂P)_T = −(∂E/∂T)_P gives (dT/dP)_s = T(∂E/∂T)_P/cP. Hence

1/(ε₀χ_S) = 1/(ε₀χ_T) + T[(∂E/∂T)_P]²/cP.

The Landau field has (∂E/∂T)_P = a₀P, which returns the model's result term by term. The background free energy enters through cP alone.

**Stop 5. Add 9 more classical modes per cell, with frequencies independent of P. What changes?**

They leave a₀, b and ΔC as they were, but raise cP to (1 + 9)kB/v. The slope ratio falls to 2.080: the same polarisation change now has more modes to warm.